# Cabrera-Mott Oxide Thickness at a Given Growth Speed: a numerical check

```python
"""Cabrera-Mott film thickness at a prescribed growth speed.

Result under test: X = q a V / (W - k T ln(u0 / v)), from the high-field law
v = u0 exp(-(W - q a V / X) / (k T)).
X: film thickness (nm), V: potential drop over the film (V), q: ion charge (e),
a: distance from well to barrier top (nm), W: zero-field barrier (eV),
u0: prefactor speed (m/s), v: growth speed (m/s), T: temperature (K).
The independent road tilts an explicit energy landscape, searches it for
barriers, and solves the net forward-minus-backward hop speed for X.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import exp1

temperature = 300.0
prefactor = 100.0
barrier = 1.8
charge = 2.0
distance = 0.2
potential = 1.5
target_speed = 1e-15

kT = constants.k * temperature / constants.e
field_energy_length = charge * distance * potential   # eV nm
bohr_nm = constants.physical_constants["Bohr radius"][0] * 1e9


def thickness_formula(speed):
    return field_energy_length / (barrier - kT * np.log(prefactor / speed))


def landscape(x, shape, thickness):
    """Ion energy in eV: periodic barrier plus the tilt by the field."""
    if shape == "peaked":
        static = barrier * (1 - np.abs(1 - np.abs(x) / distance))
    else:
        static = 0.5 * barrier * (1 - np.cos(np.pi * x / distance))
    return static - charge * potential / thickness * x


def searched_barriers(shape, thickness):
    """Forward and backward barriers found by searching for extrema."""
    right = landscape(np.linspace(0, distance, 4001), shape, thickness)
    left = landscape(np.linspace(-2 * distance, 0, 8001), shape, thickness)
    return right.max() - right.min(), left.max() - right.min()


def log_net_speed(shape, thickness):
    forward, backward = searched_barriers(shape, thickness)
    return np.log(prefactor * (np.exp(-forward / kT) - np.exp(-backward / kT)))


def solved_thickness(shape, speed):
    return brentq(lambda x: log_net_speed(shape, x) - np.log(speed),
                  0.4, 5.0, xtol=1e-12)


# Thickness: closed form against the searched landscape, at several speeds
thickness = thickness_formula(target_speed)
numerical_thickness = solved_thickness("peaked", target_speed)
for speed in (1e-20, 1e-16, target_speed, 1e-14, 1e-8):
    assert abs(solved_thickness("peaked", speed)
               / thickness_formula(speed) - 1) < 1e-8

# Conditions for a positive thickness with a remaining barrier
zero_field_speed = prefactor * np.exp(-barrier / kT)
critical_thickness = field_energy_length / barrier
assert zero_field_speed < target_speed < prefactor
assert thickness > critical_thickness
assert thickness_formula(0.1 * zero_field_speed) < 0
assert thickness_formula(10 * prefactor) < critical_thickness

# Backward hops, from the searched barriers
forward, backward = searched_barriers("peaked", thickness)
lowering = field_energy_length / thickness
backward_ratio = np.exp(-(backward - forward) / kT)
assert abs(np.log(backward_ratio) + 2 * lowering / kT) < 1e-8
assert backward_ratio < 1e-12

# Logarithmic slope by central difference of the net hop speed
length_X1 = field_energy_length / kT
step = 1e-4
slope = (log_net_speed("peaked", thickness * np.exp(step))
         - log_net_speed("peaked", thickness * np.exp(-step))) / (2 * step)
assert abs(slope / (-length_X1 / thickness) - 1) < 1e-6


# Growth time: exponential-integral form against quadrature of dX / v
def growth_time(x):
    y = length_X1 / x
    speed = prefactor * np.exp(-(barrier - field_energy_length / x) / kT)
    return (x - length_X1 * np.exp(y) * exp1(y)) * 1e-9 / speed


time_total = growth_time(thickness)
time_early = growth_time(critical_thickness)
time_quadrature = quad(
    lambda x: 1e-9 / np.exp(log_net_speed("peaked", x)),
    critical_thickness, thickness, epsabs=0, epsrel=1e-8, limit=200)[0]
assert abs(time_quadrature / (time_total - time_early) - 1) < 1e-6
assert time_early < 1e-10 * time_total


# Smooth barrier: analytic height against grid search, then its thickness
def cosine_barrier(x):
    tilt = field_energy_length / x
    g = 2 * tilt / (np.pi * barrier)
    return barrier * (np.sqrt(1 - g * g) + g * np.arcsin(g)) - tilt


for x in (0.5, thickness, 2.0):
    # grid spacing limits the searched extrema to about 1e-6 eV
    assert abs(cosine_barrier(x) - searched_barriers("cosine", x)[0]) < 5e-6
    assert cosine_barrier(x) > barrier - field_energy_length / x
cosine_thickness = brentq(
    lambda x: cosine_barrier(x) - kT * np.log(prefactor / target_speed),
    0.4, 5.0)
assert abs(cosine_thickness - solved_thickness("cosine", target_speed)) < 1e-5
assert cosine_thickness < thickness

print(f"temperature T = {temperature:.0f} K")
print(f"prefactor speed u0 = {prefactor:.0f} m/s")
print(f"target speed v = {target_speed:.0e} m/s")
print(f"zero-field barrier W = {barrier:.1f} eV")
print(f"ion charge q = {charge:.0f} e")
print(f"activation distance a = {distance:.1f} nm")
print(f"potential drop V = {potential:.1f} V")
print(f"thermal energy kT = {kT:.6f} eV")
print(f"product qaV = {field_energy_length:.3f} eV nm")
print(f"ln(u0/v) = {np.log(prefactor / target_speed):.4f} (no unit)")
print(f"allowed barrier kT ln(u0/v) = "
      f"{kT * np.log(prefactor / target_speed):.4f} eV")
print(f"required field lowering qaE = {lowering:.4f} eV")
print(f"thickness X, closed form = {thickness:.4f} nm")
print(f"thickness X, searched landscape = {numerical_thickness:.4f} nm")
print(f"thickness X, converted = {thickness / bohr_nm:.3f} bohr")
print(f"field E = V/X = {potential / thickness:.4f} V/nm")
print(f"zero-field speed u0 exp(-W/kT) = {zero_field_speed:.3e} m/s")
print(f"vanishing-barrier thickness Xc = {critical_thickness:.4f} nm")
print(f"backward/forward hop ratio = {backward_ratio:.2e} (no unit)")
print(f"length X1 = qaV/kT = {length_X1:.3f} nm")
print(f"slope d ln v / d ln X = {slope:.3f} (no unit)")
print(f"thickness at ten times v = {thickness_formula(10*target_speed):.4f} nm")
print(f"thickness at v/10 = {thickness_formula(target_speed/10):.4f} nm")
print(f"growth time to X = {time_total:.4e} s")
print(f"part of that time below Xc = {time_early:.2e} s")
print(f"cosine barrier height at X = {cosine_barrier(thickness):.4f} eV")
print(f"thickness for cosine barrier = {cosine_thickness:.4f} nm")
print(f"relative change for cosine barrier = "
      f"{100 * (cosine_thickness / thickness - 1):.2f} percent")
print("finished without a failed check")
```

Printed output:

```
temperature T = 300 K
prefactor speed u0 = 100 m/s
target speed v = 1e-15 m/s
zero-field barrier W = 1.8 eV
ion charge q = 2 e
activation distance a = 0.2 nm
potential drop V = 1.5 V
thermal energy kT = 0.025852 eV
product qaV = 0.600 eV nm
ln(u0/v) = 39.1439 (no unit)
allowed barrier kT ln(u0/v) = 1.0119 eV
required field lowering qaE = 0.7881 eV
thickness X, closed form = 0.7614 nm
thickness X, searched landscape = 0.7614 nm
thickness X, converted = 14.388 bohr
field E = V/X = 1.9701 V/nm
zero-field speed u0 exp(-W/kT) = 5.772e-29 m/s
vanishing-barrier thickness Xc = 0.3333 nm
backward/forward hop ratio = 3.33e-27 (no unit)
length X1 = qaV/kT = 23.209 nm
slope d ln v / d ln X = -30.483 (no unit)
thickness at ten times v = 0.7079 nm
thickness at v/10 = 0.8236 nm
growth time to X = 2.3481e+04 s
part of that time below Xc = 4.66e-14 s
cosine barrier height at X = 1.0823 eV
thickness for cosine barrier = 0.6858 nm
relative change for cosine barrier = -9.93 percent
finished without a failed check
```
